\section*{pMOS in an n-well: total charges in strong inversion}

I want the total inversion, body and gate charges of a long-channel silicon pMOS transistor whose n-well sits 1 V above the source.

\textbf{Conventions.} All bias symbols are positive: $V_{SG}=V_S-V_G$, $V_{SD}=V_S-V_D$, and the reverse body bias $V_{BS}=V_B-V_S$. The coordinate $x$ runs from the source ($0$) to the drain ($L$), and $V(x)$ is the drop of the channel potential below its source value, so $V(0)=0$ and $V(L)=V_{SD}$. Primed charges are per unit area; $Q_I$, $Q_B$, $Q_G$ and $Q_{ox}$ are totals, the last being a fixed sheet charge at the oxide interface. Holes and ionised donors are positive.

\textbf{Premises.} Uniform well doping $N_D$, gradual channel, strong inversion, constant mobility $\mu$, drift current only, steady state, no generation or recombination in the channel. The surface potential relative to the well is $\psi_s=-(\phi_0+V_{BS}+V)$ with constant $\phi_0$. In saturation I hold the charges at their pinch-off values, with the pinch-off point at $x=L$.

\subsection*{Local charges}

The gate-to-well voltage is the sum of the work-function term $\phi_{MS}$, the oxide drop and $\psi_s$. With neutrality and $V_{FB}=\phi_{MS}-Q_{ox}'/C_{ox}'$ this gives
\begin{equation}
Q_i'+Q_b'=C_{ox}'\,(V_{SG}+V_{FB}-\phi_0-V).
\end{equation}
The depletion charge is $C_{ox}'\gamma\sqrt{\phi_0+V_{BS}+V}$, where $\gamma=\sqrt{2q\varepsilon_sN_D}/C_{ox}'$. I replace the root by its tangent at the source:
\begin{equation}
Q_b'=C_{ox}'\left[\gamma\sqrt{\phi_0+V_{BS}}+(\alpha-1)V\right],\qquad
\alpha=1+\frac{\gamma}{2\sqrt{\phi_0+V_{BS}}}.
\end{equation}
Subtracting,
\begin{equation}
Q_i'=C_{ox}'\,(V_{ov}-\alpha V),\qquad
V_{ov}=V_{SG}-\left(\phi_0-V_{FB}+\gamma\sqrt{\phi_0+V_{BS}}\right).
\end{equation}
I also define $C=WLC_{ox}'$ and $\eta=1-\alpha V_{SD}/V_{ov}$. Thus $\eta=1$ at $V_{SD}=0$, and $\eta=0$ at pinch-off and throughout saturation.

\subsection*{First attempt (WRONG)}

The inversion charge per area is $C_{ox}'V_{ov}$ at the source and $\eta C_{ox}'V_{ov}$ at the drain. It is linear in $V$, and I let $V$ rise evenly along the channel. Then the mean charge is the mean of the two ends:
\begin{equation}
Q_I^{\text{wrong}}=WL\,\frac{Q_i'(0)+Q_i'(L)}{2}=CV_{ov}\,\frac{1+\eta}{2}.
\end{equation}
In saturation this yields $Q_I=\frac12CV_{ov}$. This answer is wrong.

\subsection*{The symptom}

I put the same even rise, $dV/dx=V_{SD}/L$, into the drift current:
\begin{equation}
I(x)=\mu WQ_i'\,\frac{dV}{dx}=\mu\frac{W}{L}C_{ox}'\,(V_{ov}-\alpha V)\,V_{SD}.
\end{equation}
At pinch-off this is $\mu(W/L)C_{ox}'V_{ov}^2/\alpha$ at the source and zero at the drain. A steady hole current with no generation or recombination has to be the same at every $x$, so the attempt contradicts its own premises.

\subsection*{The faulty line}

The fault is the step ``I let $V$ rise evenly along the channel''. The mean of the ends is the average of $Q_i'$ over \emph{voltage}, whereas the total charge needs the average over \emph{length}. Constant current makes $dV/dx$ inversely proportional to $Q_i'$. Equal voltage steps therefore cover more length near the source, where the charge is larger, and the average over length exceeds the mean of the ends whenever $V_{SD}>0$.

\subsection*{Mended derivation}

With $I_D$ the magnitude of the drain current, continuity fixes the length element:
\begin{equation}
dx=\frac{\mu WQ_i'}{I_D}\,dV .
\end{equation}
Integrating from source to drain gives
\begin{equation}
I_D=\mu\frac{W}{L}C_{ox}'\int_0^{V_{SD}}(V_{ov}-\alpha V)\,dV
=\mu\frac{W}{L}C_{ox}'\,\frac{V_{ov}^2}{2\alpha}(1-\eta^2).
\end{equation}
The total inversion charge acquires a second factor of $Q_i'$:
\begin{equation}
Q_I=W\int_0^LQ_i'\,dx=\frac{\mu W^2}{I_D}\int_0^{V_{SD}}Q_i'^2\,dV
=\frac{\mu W^2C_{ox}'^2}{I_D}\,\frac{V_{ov}^3}{3\alpha}(1-\eta^3).
\end{equation}
Inserting $I_D$ and cancelling $1-\eta$,
\begin{equation}
\boxed{Q_I=CV_{ov}F,\qquad F=\frac23\,\frac{1+\eta+\eta^2}{1+\eta}}
\end{equation}
The limit $\eta\to1$ gives $F=1$, the uniform channel at $V_{SD}=0$. Saturation gives $F=\frac23$.

For the body charge I need the length average $\langle V\rangle$. Averaging $Q_i'=C_{ox}'(V_{ov}-\alpha V)$ gives $FV_{ov}=V_{ov}-\alpha\langle V\rangle$, hence
\begin{equation}
\boxed{Q_B=C\left[\gamma\sqrt{\phi_0+V_{BS}}+\frac{\alpha-1}{\alpha}V_{ov}(1-F)\right]}
\end{equation}
and neutrality closes the set:
\begin{equation}
\boxed{Q_G=-(Q_I+Q_B+Q_{ox})}
\end{equation}

As a check by another route, I integrate $dx$ only up to a point $x$, which gives the profile
\begin{equation}
Q_i'(x)=C_{ox}'V_{ov}\sqrt{1-(1-\eta^2)\,x/L}.
\end{equation}
In saturation its length average is $\int_0^1\sqrt{1-z}\,dz=\frac23$ times the source value, as required.

\subsection*{Size of the error}

Subtracting the wrong factor from the right one,
\begin{equation}
F-\frac{1+\eta}{2}=\frac{(1-\eta)^2}{6(1+\eta)},\qquad
\frac{F-(1+\eta)/2}{F}=\frac{(1-\eta)^2}{4(1+\eta+\eta^2)}.
\end{equation}
The relative error vanishes at $V_{SD}=0$ and reaches $\frac14$ in saturation.

Now the device: $W=$ 10 $\mu$m, $L=$ 1 $\mu$m, oxide thickness 5 nm and $V_{ov}=$ 1 V. For silicon I take the compiled static dielectric constant 11.7 (300 K, Ioffe Institute). The model parameters are assumed: oxide dielectric constant 4, $N_D=$ 10¹⁷ cm$^{-3}$, $\phi_0=$ 0.9 V, and a positive interface charge of 5 × 10¹⁰ elementary charges per cm$^2$. They give $\gamma\sqrt{\phi_0+V_{BS}}=$ 0.355 V, $\alpha=$ 1.093 and pinch-off at $V_{SD}=$ 0.915 V.

The same false average puts $\langle V\rangle=V_{SD}/2$ into the body charge, so I follow it through all three totals in saturation:

\begin{center}
\begin{tabular}{lrr}
Charge (fC) & End average (wrong) & Mended \\
\hline
$Q_I$ & 35.4 & 47.2 \\
$Q_B$ & 28.1 & 27.1 \\
$Q_G$ & −64.4 & −75.2 \\
\end{tabular}
\end{center}

The slip loses 11.8 fC of holes, a quarter of $Q_I$. It also adds 1.01 fC to the body charge, because it overstates $\langle V\rangle$. The two errors partly cancel in the gate charge, whose magnitude comes out too small by
\begin{equation}
\frac{CV_{ov}}{6}-\frac{\alpha-1}{\alpha}\,\frac{CV_{ov}}{6}=\frac{CV_{ov}}{6\alpha},
\end{equation}
here 10.8 fC.

At $V_{SD}=$ 0.5 V, before pinch-off, I get $\eta=$ 0.453 and $F=$ 0.761, while the end average gives 0.727. The inversion charge is then too low by 4.5\%.

The body bias enters $F$ through $\alpha$ in $\eta$. In saturation $\eta=0$, so at fixed overdrive $Q_I=\frac23CV_{ov}$ whatever the value of $V_{BS}$; the well bias then acts on $Q_B$, and through it on $Q_G$.